**Angular disorder and the optical dielectric constant of a p-σ Bethe lattice**

The model has atoms A and B with site energies $\pm\Delta$, orthogonal triads of short bonds ($t_1,d_1$) and long bonds ($t_2,d_2$) misaligned at each atom by a rotation of angle $\omega$ about an isotropic axis, and volume $\Omega$ per AB pair. The result is $\varepsilon_\infty-1=(e^2/\varepsilon_0\Omega)\sum_{b,n}K_{b,n}d_bd_{b+n}C_{|n|}$, with $K$ the charge-transfer kernel of the straight chain, $C_n=\gamma^n$ for random dihedrals and $C_n=\lambda_1^n/3+2\lambda_2^n/3$ for locked ones, where $\gamma=\langle\cos^3\theta\rangle$, $\lambda_1=\langle\cos\theta\rangle$, $\lambda_2=(3\gamma-\lambda_1)/2$ and $\theta$ is the bend of a chain. The program asserts that finite-field diagonalization of disordered 312-atom trees matches the chain formula, that tree Green functions equal the chain's for orthogonal triads and differ for skewed ones, that Monte Carlo reproduces $C_n$, and that the real-space kernel matches Bloch and double-$k$ sums with an angle-independent f-sum given by bond energies. It also asserts the gap, the band-edge and isolated-bond dipoles, the small-gap and small-angle laws, $K>0$ for $|n|\le25$ and a larger contrast for the smaller gap in two parameter sets, the $t_2=0$ case, and a reduction that persists with π hopping on finite trees. For $t_1=2.4$, $t_2=1.6$, $\Delta=0.6$ eV, $d_1=2.8$, $d_2=3.2$ Å and $\Omega=54$ Å$^3$ the gap is 2.0 eV, and $\varepsilon_\infty$ falls from 26.2 (aligned) to 14.8 ($\omega=45^\circ$) and 9.3 (floor). Over that range $\hbar\omega_p=12.1$ eV is fixed, the mean transition energy rises from 2.41 to 4.20 eV, and the share of the f-sum below 3 eV drops from 0.77 to 0.13.

## Numerical verification

```python
# Result under test. Bethe lattice of atoms A (+Delta), B (-Delta), three p orbitals each,
# half filled, pp-sigma hopping t*d d^T; each atom has an orthogonal triad of short bonds
# (t1,d1) and one of long bonds (t2,d2), misaligned by a rotation R (angle w, isotropic axis,
# cos(theta)=R11). Claim: DOS, gap and f-sum S do not depend on R, while
#   eps-1 = e^2/(eps0*Omega) * sum_{b=short,long} sum_n K[b,n] d_b d_{b+n} C_|n|,
# K = charge-transfer kernel of the straight chain (spin included), Omega = volume per AB pair,
# C_n = gamma^n (random dihedrals), l1^n/3+2*l2^n/3 (locked dihedrals),
# gamma=<cos^3 theta>, l1=<cos theta>, l2=(3 gamma-l1)/2.  Units: eV and Angstrom.
import numpy as np
from scipy import constants as sc
from scipy.spatial.transform import Rotation as Rot

rng = np.random.default_rng(7)
E2 = sc.e / sc.epsilon_0 * 1e10          # e^2/eps0 in eV*Angstrom
d1, d2, Omega = 2.8, 3.2, 54.0
P = (2.4, 1.6, 0.6)                      # t1, t2, Delta
pref = E2 / Omega

def chain(nsite, first, par):
    typ = first * (-1) ** np.arange(nsite)           # +1 = A; a bond leaving A is short
    hop = np.where(typ[:-1] > 0, par[0], par[1])
    H = np.diag(par[2] * typ.astype(float)) + np.diag(hop, 1) + np.diag(hop, -1)
    return H, np.where(typ[:-1] > 0, d1, d2)

def kernel(H, b):
    E, U = np.linalg.eigh(H)
    c, v = U[:, E > 0], U[:, E < 0]
    dE = E[E > 0][:, None] - E[E < 0][None, :]
    drho = np.sum((c @ (c[b+1:].T @ v[b+1:] / dE)) * v, axis=1)
    return 4 * np.cumsum(drho[::-1])[::-1][1:]

def moments(w):
    c = np.cos(w)
    g = c**3 + c**2*(1-c) + 3*c*(1-c)**2/5 + (1-c)**3/7
    l1 = (1 + 2*c) / 3
    return g, l1, (3*g - l1) / 2

def corr(w, law):
    g, l1, l2 = moments(w)
    if law == "random": return lambda n: g**n
    if law == "locked": return lambda n: l1**n/3 + 2*l2**n/3
    return lambda n: (np.asarray(n) == 0) * 1.0

def bulk(par):
    H, L = chain(400, 1, par)
    return [(b, kernel(H, b), L) for b in (200, 201)]

def alpha(B, C):
    return sum(np.sum(K * L[b] * L * C(np.abs(np.arange(len(L)) - b))) for b, K, L in B)

def alpha_bloch(par, M=20000):
    k = 2*np.pi*(np.arange(M) + .5) / M / (d1 + d2)
    h = par[0]*np.exp(1j*k*d1) + par[1]*np.exp(-1j*k*d2)
    hp = 1j*(par[0]*d1*np.exp(1j*k*d1) - par[1]*d2*np.exp(-1j*k*d2))
    E = np.sqrt(par[2]**2 + abs(h)**2)
    return 4*np.mean((abs(hp)**2 - (np.conj(h)*hp).real**2/E**2) / (2*E)**3)

def pair_weights(par, C, M=600):         # double-k sum on a ring of M cells
    t1, t2, D = par
    k = 2*np.pi*(np.arange(M) + .5) / M
    h = t1 + t2*np.exp(-1j*k); E = np.sqrt(D**2 + abs(h)**2); ph = h/abs(h)
    ca, sa = np.sqrt((1 + D/E)/2), np.sqrt((1 - D/E)/2)
    ac, bc, av, bv = ca*ph, sa, -sa*ph, ca
    js = t1*(np.outer(ac.conj(), bv) - np.outer(bc, av)) / M
    jl = t2*(np.outer(bc, av*np.exp(1j*k)) - np.outer(ac.conj()*np.exp(-1j*k), bv)) / M
    m = np.rint(np.fft.fftfreq(M, 1/M)).astype(int)
    ix = (np.arange(M)[None, :] - np.arange(M)[:, None]) % M
    Fe, Fo = np.fft.fft(C(abs(2*m)))[ix], np.fft.fft(C(abs(2*m + 1)))[ix]
    W = (d1**2*abs(js)**2 + d2**2*abs(jl)**2)*Fe.real + 2*d1*d2*(js*jl.conj()*Fo).real
    return W, E[:, None] + E[None, :]

def rotations(w, n):
    a = rng.normal(size=(n, 3))
    return Rot.from_rotvec(w * a / np.linalg.norm(a, axis=1)[:, None]).as_matrix()

def twists(j, n, on):
    return Rot.from_rotvec(np.outer(on*rng.uniform(0, 2*np.pi, n), np.eye(3)[j])).as_matrix()

def tree(depth, root, w, tw, par, pi=0.0, skew=0.0):
    def bond(src): return (par[0], d1) if src > 0 else (par[1], d2)
    t0, L0 = bond(root); ex = np.eye(3)[0]
    pos, typ, side = [0*ex, L0*ex], [root, -root], [0, 1]
    links = [(0, 1, t0, ex)]; X = np.zeros((2*depth + 2, 3))
    F1 = twists(0, 1, tw)[0]
    todo = [(0, 0, "out", 0, rotations(w, 1)[0].T, np.eye(3), 1.0, depth),
            (1, 0, "in", 0, F1, F1 @ rotations(w, 1)[0], 1.0, depth + 1)]
    while todo:
        i, dep, came, lab, Fin, Fout, wt, n = todo.pop()
        if wt > 0: X[n] += wt * pos[i]
        if dep == depth: continue
        u0 = (Fin if came == "in" else Fout)[:, lab]
        for kind, F, sg in (("out", Fout, 1), ("in", Fin, -1)):
            for j in range(3):
                if kind == came and j == lab: continue
                u = F[:, j] + skew*rng.normal(size=3); u = u/np.linalg.norm(u)
                t, L = bond(typ[i]*sg)
                pos.append(pos[i] + sg*L*u); typ.append(-typ[i]); side.append(side[i])
                links.append((i, len(pos) - 1, t, u))
                G, R = F @ twists(j, 1, tw)[0], rotations(w, 1)[0]
                wc = wt*(u0 @ u)**2 if kind != came else 0.0
                fr = ("in", j, G, G @ R) if sg > 0 else ("out", j, G @ R.T, G)
                todo.append((len(pos) - 1, dep + 1) + fr + (wc, n + sg))
    H = np.diag(par[2]*np.repeat(typ, 3).astype(float))
    for a, b, t, u in links:
        T = t*(np.outer(u, u) + pi*(np.eye(3) - np.outer(u, u)))
        H[3*a:3*a+3, 3*b:3*b+3] = T; H[3*b:3*b+3, 3*a:3*a+3] = T
    return H, np.repeat(pos, 3, axis=0), np.repeat(typ, 3), np.repeat(side, 3)*1.0, X, L0

def svd_response(H, x, typ, Q, D):       # 4 sum_cv Q x / dE using the sublattice structure
    A, Bm = typ > 0, typ < 0
    U, s, Vt = np.linalg.svd(H[np.ix_(A, Bm)]); E = np.sqrt(D**2 + s**2)
    ca, sa = np.sqrt((1 + D/E)/2), np.sqrt((1 - D/E)/2)
    cv = lambda o: -np.outer(ca, sa)*(U.T @ (o[A][:, None]*U)) + np.outer(sa, ca)*((Vt*o[Bm]) @ Vt.T)
    return 4*np.sum(cv(Q)*cv(x)/(E[:, None] + E[None, :]))

def green(H, z): return np.linalg.inv(z*np.eye(len(H)) - H)

t1, t2, D = P
gap = lambda p: 2*np.hypot(p[2], p[0] - p[1])
print(f"t1 = {t1} eV, t2 = {t2} eV, Delta = {D} eV")
print(f"d1 = {d1} A, d2 = {d2} A, Omega = {Omega} A^3")
print(f"e^2/eps0 = {E2:.3f} eV A, e^2/(eps0 Omega) = {pref:.4f} eV/A^2")

# gap and band-edge dipole from eigenvectors
def bloch(k):
    h = t1*np.exp(1j*k*d1) + t2*np.exp(-1j*k*d2)
    return np.linalg.eigh(np.array([[D, h], [np.conj(h), -D]]))
k0, dk = np.pi/(d1 + d2), 1e-5
ming = min(np.ptp(bloch(k)[0]) for k in np.linspace(0, 2*k0, 201))
assert abs(ming - gap(P)) < 1e-10
xfd = abs(np.vdot(bloch(k0 - dk/2)[1][:, 1], bloch(k0 + dk/2)[1][:, 0]))/dk
xedge = (t1*d1 + t2*d2)/gap(P); assert abs(xfd/xedge - 1) < 1e-6
Ud = np.linalg.eigh([[D, t1], [t1, -D]])[1]
xdim = d1*t1/(2*np.hypot(D, t1)); assert abs(abs(Ud[1, 0]*Ud[1, 1])*d1 - xdim) < 1e-12
print(f"Eg = {gap(P):.3f} eV, top transition = {2*np.hypot(D, t1 + t2):.3f} eV")
print(f"edge dipole = {xedge:.3f} A, isolated bond = {xdim:.3f} A, ratio^2 = {(xedge/xdim)**2:.1f}")

# aligned chain: real-space kernel against Bloch integral, and the small-gap law
B = bulk(P); one = corr(0.0, "random"); a0 = alpha(B, one)
assert abs(a0/alpha_bloch(P) - 1) < 1e-8
ps = (2.02, 1.98, 0.03); a = d1 + d2
dirac = lambda p: 4*a*a*np.sqrt(p[0]*p[1])/(3*np.pi*gap(p)**2)
assert abs(alpha_bloch(ps)/dirac(ps) - 1) < 1e-2
print(f"alpha aligned = {a0:.4f} A^2/eV, small-gap law = {dirac(P):.4f} A^2/eV")
print(f"small-gap law / exact at Eg = {gap(ps):.2f} eV: {dirac(ps)/alpha_bloch(ps):.4f}")
for (b, K, L), name in zip(B, ("short", "long")):
    print(f"K {name} n=0..4 (1/eV): " + " ".join(f"{K[b+n]:.4f}" for n in range(5)))

# local Green function on disordered trees: equal to the chain, unless the triads are skewed
z = 1.3 + 0.4j; gc = green(chain(6, 1, P)[0], z)
for w in (0.4, 1.1):
    g = green(tree(2, 1, w, 1, P)[0], z)
    assert abs(g[0, 0] - gc[2, 2]) < 1e-11 and abs(g[0, 3] - gc[2, 3]) < 1e-11
gs = abs(green(tree(2, 1, 0.4, 1, P, skew=0.3)[0], z)[0, 0] - gc[2, 2]); assert gs > 1e-3
print(f"|G - G_chain| for skewed triads = {gs:.3f} 1/eV")

# finite-field charge transfer on full disordered trees against the chain formula
F = 1e-4; Kfin = {}
for root, name in ((1, "short"), (-1, "long")):
    H, x, typ, Q, X, L0 = tree(3, root, np.radians(45), 1, P)
    Hc, Lc = chain(8, -root, P); Kf = kernel(Hc, 3); Kfin[root] = (Kf, Lc)
    e = np.array([1.0, 0.5, -0.3]); e /= np.linalg.norm(e); N = []
    for s in (1, -1):
        E, U = np.linalg.eigh(H + np.diag(s*F*(x @ e)))
        N.append(2*np.sum(U[:, E < 0]**2*Q[:, None]))
    ff = -(N[0] - N[1])/(2*F); form = Kf @ (np.diff(X, axis=0) @ e)
    assert abs(ff/form - 1) < 1e-5
    assert abs(svd_response(H, x @ e, typ, Q, D)/ff - 1) < 1e-5
    print(f"tree {len(H)//3} atoms, {name}: field {ff:.5f}, formula {form:.5f} A/eV")

# Monte Carlo of the direction correlation
w = np.radians(45); ns = 100000
for law, on in (("random", 1), ("locked", 0)):
    V = np.tile(np.eye(3), (ns, 1, 1)); out = []
    for n in range(1, 5):
        R = rotations(w, ns)
        Y = np.stack([np.einsum("sab,sb->sa", twists(j, ns, on), V[:, :, j]) for j in range(3)], 2)
        V = np.einsum("saj,sij->sai", R @ Y, R**2)
        m, se = V[:, 0, 0].mean(), V[:, 0, 0].std()/np.sqrt(ns)
        assert abs(m - corr(w, law)(n)) < 5*se and se < 2e-3
        out.append(f"{m:.3f}/{corr(w, law)(n):.3f}")
    print(f"C_1..4 {law} 45 deg MC/formula: " + " ".join(out))

# f-sum from bond energies
Hc, Lc = chain(400, 1, P); E, U = np.linalg.eigh(Hc); rho = U[:, E < 0] @ U[:, E < 0].T
hb = [4*Hc[b, b+1]*rho[b, b+1] for b in (200, 201)]
S = -(d1**2*hb[0] + d2**2*hb[1])
print(f"bond energies short {hb[0]:.4f} eV, long {hb[1]:.4f} eV")
print(f"f-sum S = {S:.3f} eV A^2, hbar*w_p = {np.sqrt(pref*S):.3f} eV")

gx, gw = np.polynomial.legendre.leggauss(40)
th2 = lambda w: 0.5*gw @ np.arccos(np.cos(w) + (1 - np.cos(w))*gx**2)**2
print("w/deg th_rms/deg gamma l1 l2 eps_random eps_locked Ebar/eV f(<3eV)")
prev, pfrac = np.inf, 2.0
for deg in (0, 15, 30, 45, 60, None):
    w = np.radians(deg or 0); C = corr(w, "floor" if deg is None else "random")
    al = alpha(B, C); W, dE = pair_weights(P, C)
    assert abs(4*np.sum(W/dE**3)/al - 1) < 1e-7
    assert abs(4*np.sum(W/dE)/S - 1) < 1e-7
    fr = 4*np.sum((W/dE)[dE < 3])/S
    assert al < prev and fr < pfrac; prev, pfrac = al, fr
    if deg is None:
        print(f"floor: eps = {1 + pref*al:.2f}, Ebar = {np.sqrt(S/al):.3f} eV, f(<3eV) = {fr:.2f}")
    else:
        g, l1, l2 = moments(w); el = 1 + pref*alpha(B, corr(w, "locked"))
        rms = np.degrees(np.sqrt(th2(w))) if deg else 0.0
        print(f"{deg} {rms:.1f} {g:.4f} {l1:.4f} {l2:.4f} {1 + pref*al:.2f} {el:.2f} {np.sqrt(S/al):.3f} {fr:.2f}")

# positivity of K, small-angle law, growth of the contrast as the gap shrinks
res = []; w45 = np.radians(45)
for par in (P, (2.2, 1.8, 0.3)):
    Bp = bulk(par); ap = alpha(Bp, one); nbar = alpha(Bp, lambda n: n*1.0)/ap
    assert all(K[b-25:b+26].min() > 0 for b, K, L in Bp)
    for law in ("random", "locked"):
        drop = 1 - alpha(Bp, corr(0.02, law))/ap
        assert abs(drop/(1.5*th2(0.02)*nbar) - 1) < 1e-2
    e0, e45, efl = (1 + pref*alpha(Bp, C) for C in (one, corr(w45, "random"), corr(0, "floor")))
    res.append((nbar, e0/e45, e0/efl))
    print(f"t1,t2,Delta = {par} eV: Eg = {gap(par):.2f} eV, nbar = {nbar:.3f} bonds")
    print(f"  eps 0/45deg/floor = {e0:.2f} {e45:.2f} {efl:.2f}, ratios {e0/e45:.2f} {e0/efl:.2f}")
assert all(y > x for x, y in zip(*res))

# broken long bonds
pb = (t1, 0.0, D); ab = 4*xdim**2/gap(pb)
assert abs(alpha(bulk(pb), one)/ab - 1) < 1e-10
print(f"t2 = 0: Eg = {gap(pb):.3f} eV, alpha = {ab:.4f} A^2/eV, eps = {1 + pref*ab:.2f}")

# pp-pi hopping on finite trees, locked dihedrals
def tree_alpha(w, pi):
    tot = 0.0
    for root in (1, -1):
        H, x, typ, Q, X, L0 = tree(3, root, w, 0, P, pi=pi)
        tot += L0*svd_response(H, x[:, 0], typ, Q, D)
    return tot
pi = -0.2; ref = tree_alpha(0.0, pi)
rat = np.array([tree_alpha(w45, pi) for _ in range(4)])/ref
Bf = [(3, *Kfin[r]) for r in (1, -1)]
rsig = alpha(Bf, corr(w45, "locked"))/alpha(Bf, one)
assert rat.mean() < 1
print(f"depth-3 trees, alpha(45deg)/alpha(0): sigma only {rsig:.2f}")
print(f"  Vpi/Vsigma = {pi}: mean {rat.mean():.2f}, range {rat.min():.2f} to {rat.max():.2f} (4 runs)")
print("no test failed")
```

It prints:

```
t1 = 2.4 eV, t2 = 1.6 eV, Delta = 0.6 eV
d1 = 2.8 A, d2 = 3.2 A, Omega = 54.0 A^3
e^2/eps0 = 180.951 eV A, e^2/(eps0 Omega) = 3.3509 eV/A^2
Eg = 2.000 eV, top transition = 8.089 eV
edge dipole = 5.920 A, isolated bond = 1.358 A, ratio^2 = 19.0
alpha aligned = 7.5264 A^2/eV, small-gap law = 7.4851 A^2/eV
small-gap law / exact at Eg = 0.10 eV: 1.0019
K short n=0..4 (1/eV): 0.2255 0.0568 0.0600 0.0188 0.0185
K long n=0..4 (1/eV): 0.0687 0.0568 0.0207 0.0188 0.0068
|G - G_chain| for skewed triads = 0.274 1/eV
tree 312 atoms, short: field 0.97630, formula 0.97630 A/eV
tree 312 atoms, long: field 0.33967, formula 0.33967 A/eV
C_1..4 random 45 deg MC/formula: 0.539/0.540 0.290/0.292 0.156/0.157 0.084/0.085
C_1..4 locked 45 deg MC/formula: 0.542/0.540 0.327/0.327 0.219/0.219 0.158/0.158
bond energies short -4.0148 eV, long -1.1823 eV
f-sum S = 43.583 eV A^2, hbar*w_p = 12.085 eV
w/deg th_rms/deg gamma l1 l2 eps_random eps_locked Ebar/eV f(<3eV)
0 0.0 1.0000 1.0000 1.0000 26.22 26.22 2.406 0.77
15 12.2 0.9337 0.9773 0.9119 23.77 23.81 2.533 0.70
30 24.4 0.7597 0.9107 0.6842 18.92 19.21 2.855 0.53
45 36.5 0.5400 0.8047 0.4076 14.83 15.35 3.250 0.35
60 48.5 0.3429 0.6667 0.1810 12.27 12.78 3.600 0.24
floor: eps = 9.28, Ebar = 4.200 eV, f(<3eV) = 0.13
t1,t2,Delta = (2.4, 1.6, 0.6) eV: Eg = 2.00 eV, nbar = 1.600 bonds
  eps 0/45deg/floor = 26.22 14.83 9.28, ratios 1.77 2.83
t1,t2,Delta = (2.2, 1.8, 0.3) eV: Eg = 1.00 eV, nbar = 3.455 bonds
  eps 0/45deg/floor = 101.98 35.96 17.02, ratios 2.84 5.99
t2 = 0: Eg = 4.948 eV, alpha = 1.4914 A^2/eV, eps = 6.00
depth-3 trees, alpha(45deg)/alpha(0): sigma only 0.58
  Vpi/Vsigma = -0.2: mean 0.61, range 0.50 to 0.67 (4 runs)
no test failed
```
